\section*{Zero Charge Pumping by a Rotating Magnetization in Normal Leads}

\section{The charge current that must cancel}

A magnetic film precessing at 10 GHz can send about 0.04 spin-up electrons per square nanometre and cycle into a neighbouring metal. If these were the whole current, the charge current density would be nearly $7\times10^{3}$ A/cm$^2$, and a voltage on the metal could be read as a direct measure of spin pumping. That reading fails. To first order in frequency, an equal number of spin-down electrons leaves the metal, so that spin flows and charge does not. The cancellation holds in each lead and at each instant, under conditions that a real device meets only in part.

\section{Setting and assumptions}

Electrons are treated in mean field. A scattering region contains a magnet with uniform direction $m(t)$, $|m|=1$, and is joined to leads $l$ with $N_l$ open orbital channels per spin. The letters $m$, $\sigma$ (the Pauli matrices) and, later, $\mu_s$ denote vectors. The assumptions are:

\begin{enumerate}
\item The leads are normal metals with a fixed spin basis. All incoming states have the same occupation $f(E)$, for both spins.
\item With $m$ frozen, the scattering matrix conserves spin along $m$:
\begin{equation}
S=s_\uparrow P_\uparrow+s_\downarrow P_\downarrow,\qquad
P_{\uparrow,\downarrow}=\tfrac12(1\pm\sigma\cdot m).
\label{S}
\end{equation}
The orbital matrices $s_\uparrow(E)$ and $s_\downarrow(E)$ are unitary and do not depend on $m$ or on time.
\item The motion is slow: $S$ changes little over energies of order $\hbar\omega$, where $\omega$ is the highest angular frequency with appreciable weight in the motion, and only terms of first order in the rate of change are kept. A small cone angle makes $|\dot m|$ small but does not relax this condition.
\end{enumerate}

Stationary states vary as $e^{-iEt/\hbar}$. Currents count particles and are positive into the lead; multiplication by $-e$ gives the charge current. $\mathrm{Tr}_l$ sums over the orbital channels of lead $l$, and $\mathrm{tr}$ over spin.

\section{The pumped current}

\textbf{Lemma 1.} The $2\times2$ particle current into lead $l$ is
\begin{equation}
J_l=\int dE\left(-\frac{\partial f}{\partial E}\right)
\frac{i}{2\pi}\mathrm{Tr}_l\big[\dot S S^\dagger\big].
\label{J}
\end{equation}
Its trace is the particle current, and $(\hbar/2)\,\mathrm{tr}(\sigma J_l)$ is the spin current.

\textbf{Proof.} Outgoing and incoming amplitudes obey $b(E_1)=\int dE'\,S(E_1,E')a(E')$. The outgoing occupation minus the incoming one is
\begin{equation}
F(E_1,E_2)=\int dE'\,S(E_1,E')\,[f(E')-f(E_1)]\,S^\dagger(E',E_2),
\end{equation}
because unitarity, $\int dE'\,S(E_1,E')S^\dagger(E',E_2)=\delta(E_1-E_2)$, turns the subtracted term into the one with $f(E_1)$. For slow motion,
\begin{equation}
S(E_1,E')\simeq\frac1{2\pi\hbar}\int dt\,e^{i(E_1-E')t/\hbar}S(E,t),
\end{equation}
where $S(E,t)$ is the frozen matrix and $E$ lies near $E_1$ and $E'$. To first order, $f(E')-f(E_1)=(E_1-E')(-\partial f/\partial E)$. The factor $E_1-E'$ acts on the exponential as $-i\hbar\,\partial_t$. Integration by parts moves the derivative to $S$ and changes the sign, so that
\begin{equation}
(E_1-E')S(E_1,E')\ \longleftrightarrow\ i\hbar\,\dot S(E,t).
\end{equation}
This is already of first order, so the other factors are taken at zeroth order. The current at time $t$ is $h^{-1}\int dE_1dE_2\,e^{-i(E_1-E_2)t/\hbar}F(E_1,E_2)$. The integrals over the energy differences restore the product $i\hbar\dot SS^\dagger$ at time $t$, and $i\hbar/h=i/2\pi$ gives (\ref{J}).

The expansion of $f$ needs $\hbar\omega\ll k_BT$. At lower temperature one uses $\int dE\,[f(E-\delta)-f(E)]=\delta$, which holds for a sharp step too. If $S$ is constant over the narrow window, the result is again (\ref{J}), with $-\partial f/\partial E$ replaced by a delta function at the Fermi energy. $\square$

For a parameter $X(t)$, $\dot S=\dot X\,\partial_XS$. The matrix $(i/2\pi)\mathrm{Tr}_l[(\partial_XS)S^\dagger]$ is the emissivity of lead $l$: the particles emitted per unit change of $X$, resolved in spin.

\section{The theorem}

\textbf{Theorem.} Under assumptions 1 to 3, $\mathrm{tr}\,J_l=0$ for every lead at every instant.

\textbf{Proof.} Separate (\ref{S}) into a part without spin and a part along $m$:
\begin{equation}
S=M+D\,\sigma\cdot m,\qquad
M=\tfrac12(s_\uparrow+s_\downarrow),\quad D=\tfrac12(s_\uparrow-s_\downarrow).
\end{equation}
Only $m$ depends on time, so $\dot S=D\,\sigma\cdot\dot m$. Orbital and spin matrices commute, hence
\begin{equation}
\dot SS^\dagger=DM^\dagger\,\sigma\cdot\dot m
+DD^\dagger(\sigma\cdot\dot m)(\sigma\cdot m).
\end{equation}
The Pauli product rule is $(\sigma\cdot a)(\sigma\cdot b)=a\cdot b+i\sigma\cdot(a\times b)$. Since $|m|=1$, differentiating $m\cdot m=1$ gives $m\cdot\dot m=0$. Therefore
\begin{equation}
\dot SS^\dagger=DM^\dagger\,\sigma\cdot\dot m
-i\,DD^\dagger\,\sigma\cdot(m\times\dot m).
\label{SS}
\end{equation}
Each term is an orbital matrix times a Pauli matrix, and $\mathrm{tr}\,\sigma=0$. The spin trace vanishes at each energy, before the orbital sum, so it vanishes in (\ref{J}) at any temperature. $\square$

The proof assumes no time-reversal symmetry, no symmetry between leads and no particular path of $m$. The two terms vanish for different reasons. The first has a single Pauli matrix. The second could have had a scalar part $m\cdot\dot m$, which is absent because the magnetization turns without changing length.

\textbf{Corollary.} Define $g_l=g_r+ig_i=\mathrm{Tr}_l[1-s_\uparrow s_\downarrow^\dagger]$. At fixed energy,
\begin{equation}
J_l=\frac1{4\pi}\left[g_r\,\sigma\cdot(m\times\dot m)+g_i\,\sigma\cdot\dot m\right].
\label{mix}
\end{equation}

\textbf{Proof.} Unitarity gives $\mathrm{Tr}_l[s_\uparrow s_\uparrow^\dagger]=\mathrm{Tr}_l[s_\downarrow s_\downarrow^\dagger]=N_l$. Hence
\begin{align}
\mathrm{Tr}_l[DM^\dagger]&=\tfrac14\mathrm{Tr}_l[s_\uparrow s_\downarrow^\dagger-s_\downarrow s_\uparrow^\dagger]
=\tfrac i2\,\mathrm{Im}\,\mathrm{Tr}_l[s_\uparrow s_\downarrow^\dagger]=-\tfrac i2g_i,\\
\mathrm{Tr}_l[DD^\dagger]&=\tfrac14\left(2N_l-2\,\mathrm{Re}\,\mathrm{Tr}_l[s_\uparrow s_\downarrow^\dagger]\right)=\tfrac12g_r .
\end{align}
Insert these in (\ref{SS}) and multiply by $i/2\pi$. The factors are $i(-i/2)g_i=g_i/2$ and $i(-i)g_r/2=g_r/2$. $\square$

Since $\mathrm{tr}(\sigma_a\sigma_b)=2\delta_{ab}$, the spin current is $(\hbar/4\pi)(g_r\,m\times\dot m+g_i\,\dot m)$. The vectors $\dot m$ and $m\times\dot m$ are orthogonal and equally long, so $J_l$ has eigenvalues $\pm|g_l||\dot m|/4\pi$. Along the corresponding axis, one spin is emitted at the rate at which the other is absorbed. If $s_\uparrow=s_\downarrow$, then $g_l=0$ and the spin current vanishes as well.

\section{Steady precession and the second order}

Let $m$ precess about $z$ at angular frequency $\omega$ and fixed polar angle $\theta$. Without spin-orbit coupling, $H(t)=UH_0U^\dagger$ with $U=e^{-i\omega t\sigma_z/2}$. Setting $\psi=U\psi'$ in the Schr\"odinger equation, the derivative of $U$ contributes $(\hbar\omega/2)\sigma_z$ on the left, and
\begin{equation}
i\hbar\dot\psi'=\left(H_0-\tfrac12\hbar\omega\sigma_z\right)\psi'.
\end{equation}
The problem is now static. A lead state with rotating-frame energy $E'$ and spin $s=\pm$ along $z$ has laboratory energy $E'+s\hbar\omega/2$, and hence occupation $f(E'+s\hbar\omega/2)$. In this frame the leads carry a spin bias $\hbar\omega$.

\textbf{Proposition.} Suppose the channels near the Fermi energy are open for both spins. With $S'$ the rotating-frame scattering matrix, the particle current is
\begin{equation}
I_l=\frac1h\int dE'\,R_l(E')\left[f(E'-\tfrac12\hbar\omega)-f(E'+\tfrac12\hbar\omega)\right],
\label{rot}
\end{equation}
\begin{equation}
R_l=\sum_{l',s}\mathrm{Tr}\left[S'_{ls,l'-}S'^\dagger_{ls,l'-}\right]-N_l ,
\end{equation}
and $I_l$ is at most of order $\omega^2$.

\textbf{Proof.} Let $R_{ls'}$ be the same expression for incoming spin $s'$. Outgoing minus incoming flow is $I_l=h^{-1}\int dE'\sum_{s'}f(E'+s'\hbar\omega/2)R_{ls'}$. Unitarity of the rows of $S'$ gives $R_{l+}+R_{l-}=2N_l-2N_l=0$, and (\ref{rot}) follows with $R_l=R_{l-}$. At $\omega=0$, $S'$ has the form (\ref{S}). The sum over final spins then gives
\begin{equation}
R_l=\sum_{a=\uparrow,\downarrow}\langle-|P_a|-\rangle\,\mathrm{Tr}_l[s_as_a^\dagger]-N_l
=N_l-N_l=0 .
\end{equation}
Away from band edges $S'$ is smooth in $\omega$, so $R_l=O(\omega)$. The bracket in (\ref{rot}) integrates to $\hbar\omega$, and the product is $O(\omega^2)$. $\square$

The theorem is therefore a first-order statement. In a two-lead structure with mirror symmetry the second order vanishes too: symmetry requires $I_L=I_R$, while particle conservation requires $I_L=-I_R$.

A small model shows both orders. Take a ring of six sites $j=0,\dots,5$ with hopping $-1$, energies in units of the hopping strength and $\hbar=1$. Chains are attached at sites 0, 2 and 4. The site energies are $0.3,-0.5,0.8,0.1,-0.2,0.6$, the exchange splittings are $0,1.2,0.4,0.9,0,0.7$ (symmetric about the site energy, with the spin along $m$ lowered), a flux multiplies each hop from site $j$ to $j+1$ by $e^{+i0.9/6}$, a total phase of 0.9 around the ring, and the Fermi energy is 0.35. The flux removes reciprocity: for spin up, transmission probabilities in opposite directions differ by up to 0.023. Solving the rotating-frame problem with Green functions at $\theta=0.8$ rad and zero temperature, and doubling $\omega$ from 0.001 to 0.002, gives powers of $\omega$ equal to 1.999 for the charge current and 0.999 for the $z$ spin current (root of the sum of squares over leads).

\section{Where the theorem ends}

\textbf{Time-dependent orbital scattering.} If the exchange strength changes, or if $s_a$ depends on the direction of $m$, then $\dot S$ gains the terms $\dot s_aP_a$. Since $\mathrm{tr}(P_aP_b)=\delta_{ab}$, at fixed energy
\begin{equation}
\mathrm{tr}\,J_l=\frac i{2\pi}\sum_a\mathrm{Tr}_l[\dot s_as_a^\dagger].
\end{equation}
For one lead and one channel, $s_a=e^{i\delta_a}$ gives $-\sum_a\dot\delta_a/2\pi$: a growing phase draws charge from the lead into the scatterer.

\textbf{Spin-orbit coupling.} Form (\ref{S}) with constant $s_a$ is then no longer guaranteed. In the ring, let the hop from site $j$ to $j+1$ also rotate the spin by the factor $e^{i0.6\,\sigma\cdot n_j}$, with $n_j=(\cos(\pi j/3),\sin(\pi j/3),0)$. Differentiating $S$ numerically around one precession cycle at $\theta=0.8$ rad gives a net charge of up to 0.047 electrons in a lead (0.13 with the flux reversed). Without the spin rotation it is zero to rounding error.

\textbf{Non-collinear magnets.} A rigidly precessing texture has no common axis $m$. Without spin-orbit coupling, but with exchange directions at polar angles $0.4+0.35j$ and azimuths $0.9j$ (radians), the ring emits up to 0.007 electrons per radian into a lead (0.030 with the flux reversed).

\textbf{Spin accumulation.} Let lead $l'$ have an energy splitting $\mu_s$ between its spin populations, so that its occupation gains $(-\partial f/\partial E)\,\sigma\cdot\mu_s/2$. Since $\mathrm{tr}(P_{\uparrow,\downarrow}\,\sigma\cdot\mu_s)=\pm m\cdot\mu_s$, the particle current driven into another lead $l$ is, at low temperature,
\begin{equation}
\frac1{2h}(T^\uparrow_{ll'}-T^\downarrow_{ll'})\,m\cdot\mu_s ,
\end{equation}
with $T^a_{ll'}$ the summed transmission probabilities. Only the component along $m$ drives charge. The pumped spin (\ref{mix}) is perpendicular to $m$, so an accumulation that follows it without delay drives none.

\section{A precessing film}

The example is a film on a simple cubic lattice with one orbital per site, spacing 0.25 nm and hopping 1 eV. Eight magnetic layers (2 nm) have an exchange splitting of 2 eV: the spin along $m$ is lowered by 1 eV and the opposite spin is raised by 1 eV. One non-magnetic layer to their left is raised by 1 eV and breaks mirror symmetry. The leads continue the lattice, and the Fermi level lies 1.5 eV below the band centre. The frequency is 10 GHz and the cone angle $5^\circ$. Each transverse wave vector gives a chain, solved with Green functions and summed over a $140\times140$ grid in a quarter of the Brillouin zone.

For the right lead there are 9.2 open modes per spin and nm$^2$, with $g_r=11.2$ and $g_i=1.15$ nm$^{-2}$. Here $g_r$ exceeds the number of modes, which is allowed because $\mathrm{Re}\,\mathrm{Tr}_l[s_\uparrow s_\downarrow^\dagger]$ can be negative. Reflection alone gives 9.50 nm$^{-2}$; the remaining 1.7 nm$^{-2}$ comes from electrons transmitted through the thin film. These values belong to eight layers. Between six and ten layers $g_r$ varies from 8.3 to 11.2 nm$^{-2}$ and $g_i$ from $-0.5$ to 3.2 nm$^{-2}$, while the reflection part of $g_r$ stays between 9.2 and 9.9 nm$^{-2}$.

For steady precession $(m\times\dot m)_z=\omega\sin^2\theta$ and $\dot m_z=0$. By (\ref{mix}), the number of spin-up electrons entering per cycle is
\begin{equation}
\tfrac12g_r\sin^2\theta=\tfrac12(11.21)(0.007596)=0.0426\ \mathrm{nm}^{-2},
\end{equation}
and spin down contributes the negative of this. The rotating-frame calculation, which does not expand in $\omega$, gives $+0.042565$ and $-0.042566$ on the same grid; the grid itself shifts both magnitudes by about $10^{-5}$. The dc spin current, multiplied by $2e/\hbar$ to give it the unit of a charge current, is
\begin{equation}
j_s=e\frac{\omega}{2\pi}g_r\sin^2\theta=1.36\times10^4\ \mathrm{A/cm^2},
\end{equation}
or $4.5\times10^{-8}$ J/m$^2$ as a flow of angular momentum. The emissivity per radian of azimuth has eigenvalues $\pm0.078$ nm$^{-2}$, and its trace is zero to rounding error. The second-order charge current is $4.6\times10^{-6}$ of $j_s$, or 0.06 A/cm$^2$. Averaging $g_r$ over the thermal window at 300 K, with the bands held fixed, changes it by $-0.1$ per cent.

\section{The film beside permalloy on platinum}

The mixing conductance of the model, $1.1\times10^{19}$ m$^{-2}$, has the order of magnitude found for a permalloy film on Pt, $10^{19}$ m$^{-2}$. The one-orbital bands do not represent either metal. A $5^\circ$ cone is a strong drive, and at $1^\circ$ the dc spin current would be 25 times smaller. Real films magnetized in the plane precess on a flattened ellipse. For small transverse amplitudes $A$ and $B$, $\sin^2\theta$ in $j_s$ becomes $AB$. The assumptions that Pt breaks most clearly are the perfect spin sink and the absence of spin-orbit coupling. The estimates below use rough values: thickness $d=10$ nm, spin diffusion length $\lambda=1.5$ nm, conductivity $\kappa=5\times10^4$ S/cm, spin Hall angle 0.1 and diffusion constant 2 cm$^2$/s.

\textbf{Backflow.} In Pt $\mu_s''=\mu_s/\lambda^2$, and the spin current $-(\kappa/2e)\mu_s'$ vanishes at the far face. Hence $\mu_s\propto\cosh[(d-x)/\lambda]$, and the current entering at $x=0$ is $j_0=\kappa\mu_s(0)\tanh(d/\lambda)/(2e\lambda)$. For $\mu_s\perp m$, $P_\uparrow\,\sigma\cdot\mu_s=\sigma\cdot\mu_s\,P_\downarrow$, so reflection mixes $s_\uparrow$ with $s_\downarrow^\dagger$. With $g_i$ neglected, the returning current is $(e/h)g\mu_s(0)$, where $g=9.50$ nm$^{-2}$ is the reflection value. Setting $j_0=j_s-(e/h)g\mu_s(0)$ gives
\begin{equation}
\frac{j_0}{j_s}=\left[1+\frac{2e^2g\lambda}{h\kappa}\coth\frac d\lambda\right]^{-1}
=\frac1{1+0.22}=0.82 .
\end{equation}

This factor cannot be taken as an estimate for Pt. Spin diffusion requires $\lambda$ to be well above the mean free path, whereas in Pt the two are comparable. At a transparent interface the bare $g$ also includes the contact resistance of the open channels, which a consistent diffusion calculation must subtract: $1/g$ becomes $1/g-1/(2N)$, with $N=9.2$ nm$^{-2}$ modes per spin. The bracket then changes from $1+0.22$ to $1-0.52+0.22=0.70$, and the factor exceeds one. That is impossible for a metal that only returns part of the spin it receives, so the model and the Pt values do not fit together in a diffusion formula. The value of $g$ is not the cause. With $\coth(d/\lambda)\approx1$ the bracket is $1+g\,[2e^2\lambda/(h\kappa)-1/(2N)]$, and it is below one for any positive $g$, because $2e^2\lambda/(h\kappa)=0.023$ nm$^2$ is smaller than $1/(2N)=0.055$ nm$^2$. At this $\kappa$ and $N$ it would reach one only for $\lambda\approx3.5$ nm. Backflow lowers the spin current, but by how much is left open here.

\textbf{Lag.} The spin relaxation time is $\tau=\lambda^2/(2\ \mathrm{cm^2/s})=11$ fs, so $\omega\tau=7\times10^{-4}$. A delay $\tau$ turns $\dot m$ into $\dot m-\tau\ddot m$. Since $m\cdot\ddot m=-|\dot m|^2$, the $g_i$ term acquires a component along $m$. The $g_r$ term does not at this order, because $m\cdot(m\times\ddot m)=0$. In this diffusion model the delay at the interface is about half of $\tau$, so the parallel fraction of the accumulation is at most about $(g_i/|g_l|)\,\omega\tau\sin\theta\approx6\times10^{-6}$ for eight layers, and $2\times10^{-5}$ for ten layers, where $g_i$ is larger.

\textbf{Inverse spin Hall effect.} Spin-orbit coupling in Pt turns a spin current into a charge current perpendicular to both the flow and the spin polarization. With the precession axis in the film plane, this current runs along the film. The spin current decays as $j_0\sinh[(d-x)/\lambda]/\sinh(d/\lambda)$, whose mean over the thickness is $j_0(\lambda/d)\tanh(d/2\lambda)$. For the circular $5^\circ$ cone and without backflow ($j_0=j_s$), the mean charge current would be
\begin{equation}
0.1\times(1.36\times10^4)\times0.15\approx200\ \mathrm{A/cm^2}.
\end{equation}
This is an upper estimate for the given Pt values, since backflow lowers it by an amount not fixed here. It is more than three orders of magnitude above the second-order charge current of the film. On the flattened ellipse of a film magnetized in the plane, the factor $AB$ lowers it: for permalloy with $\mu_0M=1$ T at 10 GHz and a long half-axis of $5^\circ$, to about 0.3 of this value. The inverse spin Hall current does not contradict the theorem, since it arises inside Pt after the spin has been pumped and does not cross the interface. A charge current pumped directly by spin-orbit scattering at the interface is not excluded, and this model does not size it.
